Energy scale of plasma-polymer deposition from two mass yields

**Problem**

A fluorocarbon monomer flows through a low-pressure radiofrequency plasma and part of it ends up as a polymer film. Let Y be the film mass deposited per unit mass of monomer fed, and let E be the energy that the discharge gives to the gas, divided by the number of monomer molecules fed. Over the range of interest the yield is taken to follow

Y = G exp(−Ea/E),   (1)

with constants G and Ea. When E is raised from E₁ = 5 eV to E₂ = 10 eV per molecule, Y rises by a factor e = 2.718.

(a) Find Ea, and show that the data allow one value only. Is Ea a thermal activation energy?

(b) Suppose that n molecules share a total energy nE at random, and that a molecule contributes to the film if its share exceeds Ea. Show that (1) follows for large n.

(c) The monomer has molar mass 100 g/mol and flows at 10 sccm. The film has density 2.0 g/cm³ and covers 1000 cm², and Y = 0.20 at 10 eV. Find the absorbed power, the yield and the growth rate at both settings.

(d) Now hold the power at its value for the 5 eV setting and change E through the flow. By what factor does the growth rate change between 5 and 10 eV, and at which flow is it largest?

(e) Do the two yields establish law (1)? Compare it with a law in which one random hit activates a molecule, and with a power law.

(f) Each yield has an independent relative standard error of 5 %, and each energy one of 2 %. Find the error of Ea.

(g) Estimate how Ea changes if the quoted energies were computed from generator power, if part of the film is etched away, and if the plasma warms the substrate.

Energies are in eV, and q denotes the elementary charge, so that e is free for the base of natural logarithms.

**Solution**

**(a) The energy scale**

Write (1) for both settings and divide. The prefactor G is the same in both and cancels:

Y₂/Y₁ = exp(−Ea/E₂) / exp(−Ea/E₁) = exp[Ea (1/E₁ − 1/E₂)].

The sign follows from the division: the exponent −Ea/E₁ stands in the denominator and returns with a plus sign. Taking the logarithm gives

ln(Y₂/Y₁) = Ea (1/E₁ − 1/E₂) = Ea (E₂ − E₁)/(E₁E₂),

and therefore

Ea = ln(Y₂/Y₁) E₁E₂/(E₂ − E₁).   (2)

The logarithm of the ratio is linear in Ea with a positive slope, because E₂ > E₁, so each ratio belongs to one value of Ea. Here ln e = 1, and

Ea = 1 × (5 eV × 10 eV)/(5 eV) = 10 eV.

As a check, exp(−10/5) = 0.1353 and exp(−10/10) = 0.3679, and their ratio is 2.718.

Equation (1) looks like Arrhenius' law, but E stands where kT would stand. At 300 K, kT is 0.0259 eV, and Ea/kT = 387. A thermal barrier of that height would stop any reaction at room temperature. The energy in (1) comes from electrons heated by the field. When (1) is fitted to a reactor, Ea is an effective scale of energy per molecule fed. It includes energy spent on excitations that lead to no film, so it need not equal the energy of any bond.

The sensitivity of the yield to energy follows from ln Y = ln G − Ea/E. Since d/d ln E = E d/dE,

d ln Y/d ln E = E × Ea/E² = Ea/E.

The slope is 2 at 5 eV and 1 at 10 eV. For E well below Ea the yield is small and very sensitive to energy. For E well above Ea it approaches G(1 − Ea/E), and more energy brings little more film. The first regime is limited by energy, the second by the supply of monomer.

**(b) A model that leads to the exponential**

Represent the total energy nE by a line of that length and divide it into n shares by n − 1 independent cuts, each uniformly distributed. The first share exceeds Ea if every cut lies beyond Ea. For one cut this has probability 1 − Ea/(nE), provided that Ea < nE. The cuts are independent, so the probabilities multiply:

p = [1 − Ea/(nE)]^(n−1).

The other shares have the same distribution. To see this, place n independent uniform points on a circle of circumference nE and open the circle at one of them. The remaining n − 1 points are the cuts, and no arc between neighbours is distinguished from another.

For large n, ln(1 − x) ≈ −x with x = Ea/(nE), so

ln p ≈ −(n − 1) Ea/(nE) → −Ea/E,

and p → exp(−Ea/E). If every molecule above the threshold adds the same mean mass to the film, whatever its excess energy, the yield is proportional to p, which is (1).

The finite number matters when few molecules share. For n = 5 and E = 5 eV the formula gives (1 − 10/25)⁴ = 0.6⁴ = 0.1296, against the limit 0.1353. A random simulation with 400,000 divisions gave 0.1308, about two standard errors (of 0.0005 each) above the formula. With a million molecules the simulated fractions above 10 eV were 0.1353 at E = 5 eV and 0.3675 at E = 10 eV, while the limit gives 0.1353 and 0.3679.

This is a motivation for (1), not a proof that a real plasma obeys it. Electrons do not deal out energy by uniform cuts, and molecules differ in how long they stay in the discharge.

**(c) Power, yield and growth rate**

One sccm is a flow of 1 cm³ per minute, counted at 273.15 K and 1 atm. By the ideal-gas law it carries

(101325 Pa × 10⁻⁶ m³)/(k × 273.15 K × 60 s) = 4.478 × 10¹⁷ molecules/s.

At 10 sccm the feed is N = 4.478 × 10¹⁸ molecules/s. If P is the power absorbed by the gas, the energy per molecule in eV is

E = P/(qN), so that P = qNE.   (3)

For 5 eV this gives

P₁ = 1.602 × 10⁻¹⁹ × 4.478 × 10¹⁸ × 5 W = 3.587 W,

and for 10 eV twice as much, P₂ = 7.174 W.

The prefactor follows from the yield at 10 eV:

G = 0.20/exp(−1) = 0.20 × 2.718 = 0.544.

It does not exceed 1, as is required if all film mass comes from the monomer and (1) is to hold up to high energy. At 5 eV the yield is Y₁ = 0.544 × 0.1353 = 0.0736.

Let m be the mass of one monomer molecule, ρ the film density and A the coated area. The film gains the mass mNY per second, and its thickness grows at the rate

R = mNY/(ρA).   (4)

The mass fed per second is

mN = 4.478 × 10¹⁸ × 100/(6.022 × 10²³) g/s = 7.436 × 10⁻⁴ g/s.

At 10 eV, therefore,

R₂ = 7.436 × 10⁻⁴ × 0.20/(2.0 × 1000) cm/s = 7.44 × 10⁻⁸ cm/s.

One cm is 10⁷ nm and one minute is 60 s, so R₂ = 44.6 nm/min. At 5 eV the rate is smaller by the factor e, R₁ = 16.4 nm/min. In this comparison the flow, area and film density are held fixed.

**(d) Changing the energy through the flow**

At fixed power, (3) says that E doubles when the flow is halved. The yield still rises by e, but half as much monomer arrives. By (4) the growth rate changes by

(1/2) × e = 1.359,

from 16.4 to 22.3 nm/min. A yield and a rate thus respond differently to the same change of E, and using the rate ratio in (2) would give a wrong Ea unless the flow was fixed.

To find the best flow, insert (3) into (1) and (4):

R = (mG/ρA) N exp(−Ea qN/P).

More flow brings more monomer but dilutes the energy. The logarithm has the derivative

d ln R/dN = 1/N − qEa/P,

which vanishes at N = P/(qEa). The second derivative, −1/N², is negative, so this is a maximum. By (3), the energy per molecule there is

E = P/(qN) = Ea.

At fixed power the growth rate is largest when the energy per molecule equals Ea. For P = 3.587 W this happens at 5.0 sccm, so the half-flow setting is already the optimum. The result assumes that G, Ea and the absorbed power do not depend on flow. At fixed pressure and gas temperature, halving the flow doubles the residence time in a given volume as long as the composition of the gas stays the same. A longer residence time may change G in a real reactor.

**(e) What two yields can decide**

Two yields fix the two constants of (1) and leave nothing over to test its form. They can still exclude other forms.

Suppose that random, independent hits activate molecules, that one hit suffices, and that the mean number of hits per molecule is E/Es with a constant Es. The probability of no hit is exp(−E/Es), so Y is proportional to 1 − exp(−E/Es). With x = exp(−E₁/Es) and E₂ = 2E₁,

Y₂/Y₁ = (1 − x²)/(1 − x) = 1 + x < 2.

Doubling the energy at most nearly doubles the yield, and the limit is approached when hits are rare. The given factor 2.718 is therefore out of reach for this law. With 5 % errors in both yields, the logarithm of their ratio has an error of √2 × 0.05 = 0.071, while ln 2.718 − ln 2 = 0.307, more than four times as much.

A power law Y ∝ E^s does fit both points. It requires 2^s = e, or

s = 1/ln 2 = 1.443.

This is the mean of the slope Ea/E over ln E between the two settings, and it lies between the end values 2 and 1. A third measurement at 20 eV separates the laws. From 10 to 20 eV, law (1) predicts

Y₃/Y₂ = exp[10 × (1/10 − 1/20)] = exp(0.5) = 1.649,

whereas the power law predicts another factor 2^s = 2.718. The logarithms differ by 0.5. To judge this gap, note that each prediction rests on the measured Y₂/Y₁: the power law requires ln(Y₃/Y₂) = ln(Y₂/Y₁), and law (1) requires half of that. Since Y₂ enters both ratios, yield errors of 5 % give the difference of the two sides an error of √(1 + 2² + 1) × 0.05 = 0.12 for the power law and √(1 + 1.5² + 0.5²) × 0.05 = 0.09 for law (1). The gap is thus at least four times the error from the yields.

**(f) Error of the energy scale**

Put L = ln(Y₂/Y₁). The logarithm of (2) is

ln Ea = ln L + ln E₁ + ln E₂ − ln(E₂ − E₁).

Its derivatives with respect to the logarithms of the energies are

∂ ln Ea/∂ ln E₁ = 1 + E₁/(E₂ − E₁) = E₂/(E₂ − E₁) = 2,

∂ ln Ea/∂ ln E₂ = 1 − E₂/(E₂ − E₁) = −E₁/(E₂ − E₁) = −1.

For the yields, δL = δY₂/Y₂ − δY₁/Y₁, and L = 1, so δL/L has the variance 2 × 0.05². Independent errors add in squares:

(δEa/Ea)² = 2 × 0.05² + (2² + 1²) × 0.02² = 0.0050 + 0.0020 = 0.0070.

The root is 0.084, and Ea = 10.0 ± 0.8 eV. This is a first-order formula; random sampling of the full expression (2), with normally distributed errors, gives the same 0.84 eV.

An error common to both energies behaves differently. The two derivatives then add to 2 − 1 = 1, and Ea is wrong by the same relative amount as the energy scale.

**(g) Effects left out of the law**

Let the quoted energies 5 and 10 eV be computed from generator power, of which the gas absorbs the fractions a₁ and a₂. Let the fractions s₁ and s₂ of the film expected from (1) remain after losses. The measured yields are then

Yᵢ = sᵢ G exp[−Ea/(aᵢEᵢ)].

Dividing and taking the logarithm,

ln(Y₂/Y₁) = ln(s₂/s₁) + Ea [1/(a₁E₁) − 1/(a₂E₂)],

and solving for Ea,

Ea = [ln(Y₂/Y₁) + ln(s₁/s₂)] / [1/(a₁E₁) − 1/(a₂E₂)].   (5)

The inputs below are rough assumed values, chosen to show sizes.

Absorption. With a₁ = a₂ = 0.60 all energies shrink by the same factor, and Ea = 6.0 eV. If the fraction rises from 0.60 to 0.70, the true energies are 3 and 7 eV, and Ea = 3 × 7/4 eV = 5.25 eV.

Etching. Fluorine atoms and ions remove film while it grows. If they take 5 % at the first setting and 20 % at the second, ln(0.95/0.80) = 0.172, and with full absorption Ea = 11.7 eV. Here the lost fraction grows with E and hides part of the rise in yield, so the true scale is higher than (2) suggests. If the lost fraction fell with E, the true scale would be lower.

Warming. Suppose that film-forming species are first weakly adsorbed, with an adsorption energy of 0.10 eV, and that their chance of being built in is proportional to their residence time on the surface, which varies with temperature as exp(0.10 eV/kT). Let the substrate be at 300 K at the first setting and at 320 K at the second, where the power is higher. Sticking at the second setting is then changed by the factor

exp[(0.10 eV/k)(1/320 K − 1/300 K)] = 0.785.

Then ln(1/0.785) = 0.242, and Ea = 12.4 eV if this effect acts alone.

With changing absorption, etching and warming together, (5) gives

Ea = (1 + 0.172 + 0.242) × 5.25 eV = 7.4 eV.

The partial cancellation belongs to these inputs and is not a general rule. The shifts exceed the statistical error of 0.8 eV. They are systematic, so averaging over repeats of the same two measurements would not remove them. Measuring absorbed power and holding the substrate temperature would remove two of the three.

**The model beside a real process**

Radiofrequency deposition of fluorocarbon films serves to make water-repellent coatings and to protect sidewalls during deep etching of silicon. The flow, film density, coated area and yield used above are round values chosen for the example, and the growth rates follow from them. The absorbed powers amount to 3.6 and 7.2 mW per cm² of coated area; by (3), a larger flow at the same energy per molecule would need more power in proportion. Care is needed if E is computed from generator power, since part of that power is lost in the matching circuit and in accelerating ions towards the surfaces. For the absorbed fractions 0.60 and 0.70 assumed above, this alone moves Ea from 10 to about 5 eV. The value 10 eV is thus the answer for the energies as defined in the problem, not a property of fluorocarbon monomers in general. The numerical output below lists the inputs and the main results.

Calculated quantities

```
Energy per molecule, settings 1 and 2: 5.0, 10.0 eV
Given yield ratio: 2.7183
Ea from closed formula: 10.0000 eV
Ea from root search: 10.0000 eV
exp(-Ea/E) at 5 eV: 0.1353
exp(-Ea/E) at 10 eV: 0.3679
Random sharing, fraction above Ea, 5 eV: 0.1353
Random sharing, fraction above Ea, 10 eV: 0.3675
Five molecules at 5 eV, sampled: 0.1308
Five molecules at 5 eV, formula: 0.1296
Slope dlnY/dlnE at 5 eV: 2.000
Slope dlnY/dlnE at 10 eV: 1.000
Thermal energy kT at 300 K: 0.0259 eV
Ea/kT at 300 K: 387
Monomer flow: 10.0 sccm
Molecules per second in 1 sccm: 4.4780e+17 1/s
Molecules fed per second: 4.4780e+18 1/s
Monomer molar mass: 100 g/mol
Film density: 2.0 g/cm3
Coated area: 1000 cm2
Absorbed power at 5 eV: 3.587 W
Absorbed power at 10 eV: 7.174 W
Mass yield at 10 eV (chosen): 0.2000
Mass yield at 5 eV: 0.0736
Prefactor G: 0.5437
Growth rate, 5 eV, full flow: 16.41 nm/min
Growth rate, 10 eV, full flow: 44.62 nm/min
Growth rate, 10 eV, half flow: 22.31 nm/min
Rate ratio at fixed flow: 2.7183
Rate ratio at fixed power: 1.3591
Flow of peak rate at the lower power: 5.000 sccm
Energy per molecule at that peak: 10.000 eV
One-hit law, largest ratio in scan: 1.9990
Power-law exponent through both points: 1.4427
Yield ratio 10 to 20 eV, exponential: 1.6487
Yield ratio 10 to 20 eV, power law: 2.7183
Relative error of each yield: 5 %
Relative error of each energy: 2 %
Error of Ea, linear formula: 0.84 eV
Error of Ea, random sampling: 0.84 eV
Assumed absorbed fractions: 0.60, 0.70
Assumed etched fractions: 0.05, 0.20
Assumed substrate temperatures: 300, 320 K
Assumed adsorption energy: 0.10 eV
Sticking at setting 2 relative to 1: 0.7852
Ea with constant absorption: 6.00 eV
Ea with changing absorption: 5.25 eV
Ea with etching only: 11.72 eV
Ea with warming only: 12.42 eV
Ea with all three together: 7.42 eV
```
